**Excess squared displacements and the grain-boundary diffusion product**

The program examines $P=(\Omega/4A)\,dS_{\rm ex}/dt=\Omega\int n(D-D_l)\,dz$, where $\Omega$ is the grain's atomic volume, $A$ the boundary area, $n$ the number density, $D$ the mean in-plane tracer diffusivity and $D_l$ its grain value. $S_{\rm ex}$ is the summed in-plane squared displacement after subtracting the deep-grain mean for each atom. The program asserts that second moments from the characteristic function of a layered jump model agree with the profile integral, for each direction and at several times. It also asserts that the excess is the same in two cell widths when grain diffusion is fast, while the raw sum grows with width. Twenty stochastic runs with vibrations give $0.02535\pm0.00016$ nm³/ns, against $0.02507$ nm³/ns from the profile, and the assertion allows four standard errors. Sums over atoms labelled in a narrow slab centred on the boundary fall short of the static sum for the same slab because atoms exchange with neighbouring layers; the shortfall vanishes when exchange is switched off. A resolved diffusion problem gives responses within 1% of the thin-boundary formula for three profiles with equal $P_x$, the product along $x$, and for a doubled $P_x$. The output also sizes grain shifts, random shuffles during boundary migration and extrapolation to 400 K for the rough copper-like parameters.

## Numerical check

```python
"""
Result under test: the excess boundary diffusion product
    P = (Omega/4A) d/dt sum_i [dx_i^2 + dy_i^2 - m_l(t)]
      = Omega * integral n(z) [D(z) - D_l] dz
needs no slab width.  Omega: atomic volume in the grain; A: boundary area;
m_l: in-plane mean squared displacement deep in a grain; n: number density;
D: mean in-plane tracer diffusivity; D_l: its grain value.
Units: nm, ns, K, eV.  The model is a stack of atomic layers with random jumps.
Its parameters are rough values in the regime of a copper boundary at 900 K.
"""
import numpy as np
from scipy.linalg import expm
from scipy.integrate import quad
from scipy import constants as const

omega = 0.012          # atomic volume, nm^3
area = 24.0            # boundary area, nm^2
spacing = 0.2          # layer spacing, nm
jump = 0.25            # in-plane jump length, nm
core_width = 0.3       # Gaussian width parameter, nm
core_D = 0.05          # peak excess diffusivity, nm^2/ns
grain_D = 3e-8         # grain diffusivity, nm^2/ns
anisotropy = 0.3       # relative x/y deviation from the mean
density_dip = 0.08     # relative density loss at the centre
normal_ratio = 0.3     # normal / in-plane diffusivity
sigma_grain = 0.015    # vibration rms per component, nm
sigma_core = 0.025
bulk_count = int(round(area * spacing / omega))


def build(D_bulk, half, exchange=normal_ratio):
    """Layer populations, diffusivities and reversible exchange generator."""
    z = spacing * np.arange(-half, half + 1)
    shape = np.exp(-(z / core_width) ** 2)
    count = np.rint(bulk_count * (1 - density_dip * shape))
    Dx = D_bulk + (1 + anisotropy) * core_D * shape
    Dy = D_bulk + (1 - anisotropy) * core_D * shape
    Dm = (Dx + Dy) / 2
    traffic = exchange * bulk_count * (Dm[1:] + Dm[:-1]) / (2 * spacing**2)
    Q = np.diag(traffic / count[:-1], 1) + np.diag(traffic / count[1:], -1)
    Q -= np.diag(Q.sum(axis=1))
    return z, count, Dx, Dy, Q


def moment(Q, D, t):
    """Mean squared displacement along one axis for each starting layer,
    from the curvature of the characteristic function at small wavenumber."""
    q = 0.005
    decay = 2 * D / jump**2 * (1 - np.cos(q * jump))
    characteristic = expm((Q - np.diag(decay)) * t) @ np.ones(len(D))
    return 2 * (1 - characteristic) / q**2


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Cold grains: definition against the integral over the boundary profile.
z, count, Dx, Dy, Q = build(grain_D, 20)
Dm = (Dx + Dy) / 2
layers = len(z)
width = layers * spacing
P = omega / area * np.sum(count * (Dm - grain_D))
Px = omega / area * np.sum(count * (Dx - grain_D))
Py = omega / area * np.sum(count * (Dy - grain_D))
integral = quad(lambda s: (1 - density_dip * np.exp(-(s / core_width)**2))
                * core_D * np.exp(-(s / core_width)**2), -3, 3, points=[0])[0]
assert close(P, integral, 2e-3)   # populations are rounded to whole atoms
for t in (0.5, 3.0, 10.0):
    mx, my = moment(Q, Dx, t), moment(Q, Dy, t)
    both = mx + my
    assert close(omega / (4 * area * t) * count @ (both - both[0]), P, 1e-4)
    assert close(omega / (2 * area * t) * count @ (mx - mx[0]), Px, 1e-4)
    assert close(omega / (2 * area * t) * count @ (my - my[0]), Py, 1e-4)

# Slabs: instantaneous averages and sums over atoms labelled at time zero.
t_end = 10.0
two_d = moment(Q, Dx, t_end) + moment(Q, Dy, t_end)
_, _, _, _, Q_closed = build(grain_D, 20, exchange=0.0)
closed_2d = moment(Q_closed, Dx, t_end) + moment(Q_closed, Dy, t_end)
slab_rows = []
for m in (0, 1, 2, 3, 5, 20):
    pick = np.abs(np.arange(layers) - 20) <= m
    slab_D = np.sum(count[pick] * Dm[pick]) / count[pick].sum()
    static = omega / area * np.sum(count[pick] * (Dm[pick] - grain_D))
    labelled = omega / (4 * area * t_end) * np.sum(
        count[pick] * (two_d[pick] - two_d[0]))
    closed = omega / (4 * area * t_end) * np.sum(
        count[pick] * (closed_2d[pick] - closed_2d[0]))
    assert close(closed, static, 1e-4)
    slab_rows.append(((2 * m + 1) * spacing, slab_D, static, labelled))
assert slab_rows[1][3] < 0.95 * slab_rows[1][2]
assert close(slab_rows[4][3], P, 0.01)
assert all(a[1] > b[1] for a, b in zip(slab_rows[:-1], slab_rows[1:]))

# Hot grains: raw sums depend on cell width, excess sums do not.
hot_D = 0.005
hot_rows = []
for half in (20, 30):
    zh, nh, Dxh, Dyh, Qh = build(hot_D, half)
    msd = moment(Qh, Dxh, t_end) + moment(Qh, Dyh, t_end)
    raw = omega / (4 * area * t_end) * nh @ msd
    excess = omega / (4 * area * t_end) * nh @ (msd - msd[0])
    hot_rows.append((len(zh) * spacing, raw, excess))
    assert close(excess, P, 2e-4)
    v_excess = len(zh) * spacing - omega * nh.sum() / area
    equal_volume = raw - len(zh) * spacing * hot_D
    assert abs(equal_volume - (P - v_excess * hot_D)) < 2e-4 * P
assert close(hot_rows[1][1] - hot_rows[0][1],
             hot_D * (hot_rows[1][0] - hot_rows[0][0]), 2e-3)

# Atom-by-atom stochastic simulation, including vibrations.
rng = np.random.default_rng(271828)
rate_x, rate_y = 2 * Dx / jump**2, 2 * Dy / jump**2
rate_up = np.append(np.diag(Q, 1), 0.0)
rate_down = np.insert(np.diag(Q, -1), 0, 0.0)
edge_x = rate_x
edge_y = edge_x + rate_y
edge_up = edge_y + rate_up
edge_down = edge_up + rate_down
event_rate = edge_down.max()
sigma = sigma_grain + (sigma_core - sigma_grain) * np.exp(
    -(z / core_width) ** 2)
start = np.repeat(np.arange(layers), count.astype(int))
atoms = len(start)
deep = np.abs(z[start]) > 3.0
inner = np.abs(z[start]) < 2.1
narrow = np.abs(z[start]) < 0.3
t_first = 2.0
runs = 20
shift = 0.1            # opposite rigid displacement of the two grains, nm
full_est, inner_est, narrow_est = [], [], []
vibration_bias, final_sum, shift_raw, shift_excess = [], [], [], []
for run in range(runs):
    layer = start.copy()
    x, y = np.zeros(atoms), np.zeros(atoms)
    u0 = rng.normal(size=(2, atoms)) * sigma[layer]
    squares = []
    for duration in (t_first, t_end - t_first):
        events = rng.poisson(event_rate * duration, atoms)
        for number in range(events.max()):
            active = np.flatnonzero(events > number)
            here = layer[active]
            draw = rng.random(len(active)) * event_rate
            is_x = draw < edge_x[here]
            is_y = (draw >= edge_x[here]) & (draw < edge_y[here])
            is_up = (draw >= edge_y[here]) & (draw < edge_up[here])
            is_down = (draw >= edge_up[here]) & (draw < edge_down[here])
            x[active] += jump * is_x * np.where(
                draw < edge_x[here] / 2, 1, -1)
            y[active] += jump * is_y * np.where(
                draw < (edge_x[here] + edge_y[here]) / 2, 1, -1)
            layer[active] += is_up.astype(int) - is_down.astype(int)
        u = rng.normal(size=(2, atoms)) * sigma[layer]
        dx, dy = x + u[0] - u0[0], y + u[1] - u0[1]
        squares.append(dx**2 + dy**2)
    early, late = squares
    gain = (late - late[deep].mean()) - (early - early[deep].mean())
    factor = omega / (4 * area * (t_end - t_first))
    full_est.append(factor * gain.sum())
    inner_est.append(factor * gain[inner].sum())
    narrow_est.append(factor * gain[narrow].sum())
    vibration_bias.append(
        omega / (4 * area * t_first) * atoms * early[deep].mean())
    final_sum.append(np.sum(late - late[deep].mean()))
    moved = (dx + shift * np.tanh(z[layer] / core_width))**2 + dy**2
    shift_raw.append(np.sum(moved - late))
    shift_excess.append(np.sum(moved - moved[deep].mean())
                        - np.sum(late - late[deep].mean()))


def mean_error(values):
    return np.mean(values), np.std(values, ddof=1) / np.sqrt(len(values))


sim, sim_error = mean_error(full_est)
sim_inner, inner_error = mean_error(inner_est)
sim_narrow, narrow_error = mean_error(narrow_est)
assert abs(sim - P) < 4 * sim_error and sim_error < 0.03 * P
assert close(sim_inner, sim, 0.01)
two_d_first = moment(Q, Dx, t_first) + moment(Q, Dy, t_first)
gain_exact = two_d - two_d[0] - two_d_first + two_d_first[0]
near = np.abs(z) < 0.3
narrow_exact = omega / (4 * area * (t_end - t_first)) * np.sum(
    count[near] * gain_exact[near])
assert abs(sim_narrow - narrow_exact) < 4 * narrow_error
bias_formula = sigma_grain**2 * width / t_first
assert close(np.mean(vibration_bias), bias_formula, 0.03)
raw_shift, excess_shift = np.mean(shift_raw), np.mean(shift_excess)
signal = np.mean(final_sum)
assert abs(excess_shift) < 0.15 * raw_shift

# Macroscopic response of a resolved boundary against a thin sheet.
kappa = 1 / 150.0
wave2 = 2 * kappa * grain_D / Px
laplace_s = grain_D * (kappa**2 - wave2)


def response(profile):
    """Centre concentration for a unit source, by a stable cell recursion."""
    cells = np.r_[np.full(200, 0.01), 0.01 * 1.01**np.arange(1, 851)]
    mid = np.cumsum(cells) - cells / 2
    D = profile(mid)
    loss = (laplace_s + D * wave2) * cells
    admittance = loss[-1]
    for i in range(len(cells) - 2, -1, -1):
        resistance = cells[i] / (2 * D[i]) + cells[i + 1] / (2 * D[i + 1])
        admittance = loss[i] + 1 / (resistance + 1 / admittance)
    return 0.5 / admittance


def box(total, slab):
    return lambda s: grain_D + total / slab * (s < slab / 2)


def gaussian(s):
    return grain_D + Px / (core_width * np.sqrt(np.pi)) * np.exp(
        -(s / core_width)**2)


sheet = 1 / (2 * kappa * grain_D + Px * wave2)
responses = [response(f) / sheet
             for f in (box(Px, 0.5), box(Px, 1.5), gaussian)]
assert all(close(r, 1.0, 0.01) for r in responses)
doubled = response(box(2 * Px, 1.0)) / sheet
doubled_formula = (2 * kappa * grain_D + Px * wave2) / (
    2 * kappa * grain_D + 2 * Px * wave2)
assert close(doubled, doubled_formula, 0.01)

# Sizes of neglected effects for the example.
v_excess = width - omega * count.sum() / area
nominal_slab = 0.5
migration, shuffle = 0.5, 0.1
migration_sum = area * migration / omega * shuffle**2
T_sim, T_use = 900.0, 400.0
activation, activation_error = 0.75, 0.05
inverse_energy = const.e / const.k * (1 / T_use - 1 / T_sim)
temperature_factor = np.exp(-activation * inverse_energy)
extrapolation_error = np.exp(activation_error * inverse_energy)

print(f"Omega {omega:.3f} nm^3; area {area:.1f} nm^2; atoms {atoms}")
print(f"layer spacing {spacing:.2f} nm; jump length {jump:.2f} nm")
print(f"core width parameter {core_width:.2f} nm; cell width {width:.1f} nm")
print(f"peak excess D {core_D:.3f}; grain D {grain_D:.1e} nm^2/ns")
print(f"anisotropy {anisotropy:.2f}; central density dip {density_dip:.2f}")
print(f"normal/in-plane D ratio {normal_ratio:.2f}")
print(f"vibration rms: grain {sigma_grain:.3f}, core {sigma_core:.3f} nm")
print(f"P from profile {P:.5f} nm^3/ns = {P*1e-18:.3e} m^3/s")
print(f"P_x {Px:.5f}; P_y {Py:.5f} nm^3/ns")
print(f"simulation: {runs} runs, times {t_first:.0f} and {t_end:.0f} ns")
print(f"simulated P {sim:.5f} +/- {sim_error:.5f} nm^3/ns")
print(f"simulated P in SI {sim*1e-18:.3e} m^3/s")
print(f"same runs, inner 4.2 nm: {sim_inner:.5f} nm^3/ns")
print(f"mean excess sum at 10 ns {signal:.1f} nm^2")
print("slab nm | mean D nm^2/ns | static sum | labelled sum nm^3/ns")
for row in slab_rows:
    print(f"{row[0]:.1f} | {row[1]:.5f} | {row[2]:.5f} | {row[3]:.5f}")
print(f"0.6 nm labelled slope, 2-10 ns: exact {narrow_exact:.5f} nm^3/ns")
print(f"  simulated {sim_narrow:.5f} +/- {narrow_error:.5f} nm^3/ns")
print(f"hot-grain test D_l {hot_D:.3f} nm^2/ns")
for row in hot_rows:
    print(f"  width {row[0]:.1f} nm: raw {row[1]:.5f}, "
          f"excess {row[2]:.5f} nm^3/ns")
print(f"raw-sum grain vibration at 2 ns: simulated {np.mean(vibration_bias):.6f}")
print(f"  formula {bias_formula:.6f} nm^3/ns")
print(f"sheet test: 1/kappa {1/kappa:.0f} nm, k {np.sqrt(wave2):.3e} 1/nm")
print("response/sheet: box 0.5 nm, box 1.5 nm, Gaussian (no unit)")
print("  " + ", ".join(f"{r:.5f}" for r in responses))
print(f"doubled P_x: response {doubled:.5f}, formula {doubled_formula:.5f}")
print(f"excess volume per area {v_excess:.4f} nm")
print(f"volume-reference correction / P {v_excess*grain_D/P:.2e}")
print(f"grain term in a {nominal_slab:.1f} nm slab / P "
      f"{nominal_slab*grain_D/P:.2e}")
print(f"grain diffusion length in 10 ns {np.sqrt(grain_D*t_end):.2e} nm")
print(f"opposite grain shifts {shift:.2f} nm: raw sum +{raw_shift:.1f} nm^2")
print(f"  change of excess sum {excess_shift:.1f} nm^2 "
      f"({100*excess_shift/signal:.2f} %)")
print(f"migration {migration:.1f} nm, shuffle {shuffle:.1f} nm: "
      f"{migration_sum:.1f} nm^2 ({100*migration_sum/signal:.2f} %)")
print(f"rough activation energy {activation:.2f} +/- "
      f"{activation_error:.2f} eV")
print(f"P(400 K)/P(900 K) {temperature_factor:.2e}; "
      f"error factor {extrapolation_error:.2f}")
print("checks complete")
```

Printed output:

```
Omega 0.012 nm^3; area 24.0 nm^2; atoms 16314
layer spacing 0.20 nm; jump length 0.25 nm
core width parameter 0.30 nm; cell width 8.2 nm
peak excess D 0.050; grain D 3.0e-08 nm^2/ns
anisotropy 0.30; central density dip 0.08
normal/in-plane D ratio 0.30
vibration rms: grain 0.015, core 0.025 nm
P from profile 0.02507 nm^3/ns = 2.507e-20 m^3/s
P_x 0.03259; P_y 0.01755 nm^3/ns
simulation: 20 runs, times 2 and 10 ns
simulated P 0.02535 +/- 0.00016 nm^3/ns
simulated P in SI 2.535e-20 m^3/s
same runs, inner 4.2 nm: 0.02535 nm^3/ns
mean excess sum at 10 ns 2025.8 nm^2
slab nm | mean D nm^2/ns | static sum | labelled sum nm^3/ns
0.2 | 0.05000 | 0.00920 | 0.00596
0.6 | 0.03792 | 0.02135 | 0.01689
1.0 | 0.02577 | 0.02469 | 0.02376
1.4 | 0.01846 | 0.02505 | 0.02504
2.2 | 0.01162 | 0.02507 | 0.02507
8.2 | 0.00307 | 0.02507 | 0.02507
0.6 nm labelled slope, 2-10 ns: exact 0.01610 nm^3/ns
  simulated 0.01646 +/- 0.00016 nm^3/ns
hot-grain test D_l 0.005 nm^2/ns
  width 8.2 nm: raw 0.06586, excess 0.02507 nm^3/ns
  width 12.2 nm: raw 0.08586, excess 0.02507 nm^3/ns
raw-sum grain vibration at 2 ns: simulated 0.000918
  formula 0.000923 nm^3/ns
sheet test: 1/kappa 150 nm, k 1.108e-04 1/nm
response/sheet: box 0.5 nm, box 1.5 nm, Gaussian (no unit)
  0.99917, 0.99751, 0.99621
doubled P_x: response 0.66593, formula 0.66667
excess volume per area 0.0430 nm
volume-reference correction / P 5.15e-08
grain term in a 0.5 nm slab / P 5.98e-07
grain diffusion length in 10 ns 5.48e-04 nm
opposite grain shifts 0.10 nm: raw sum +152.8 nm^2
  change of excess sum -10.5 nm^2 (-0.52 %)
migration 0.5 nm, shuffle 0.1 nm: 10.0 nm^2 (0.49 %)
rough activation energy 0.75 +/- 0.05 eV
P(400 K)/P(900 K) 5.63e-06; error factor 2.24
checks complete
```
